# Metal Mass and the Product of Phonon Frequencies in Fluorite Oxides: test program

```python
"""
Result under test: for fluorite MO2 with the same force constants C(q), q nonzero,
    product of 9 frequencies (ZrO2) / product (HfO2) = (M_Hf / M_Zr)**(3/2),
provided det C(q) is not zero (absolute values if some squared frequencies are < 0).
C(q): 9x9 mass-free force-constant matrix in eV/angstrom^2, atoms ordered M, O, O.
M_Hf, M_Zr, M_O: mean atomic masses in u.  Phonon energies hbar*omega in meV.
The crystal is a model of central springs M-O, O-O and M-M.
"""
import itertools
import numpy as np
from scipy import constants as sc

M_HF, M_ZR, M_O = 178.486, 91.224, 15.999
R = M_HF / M_ZR
A_LAT = 5.1                                # cubic lattice constant, angstrom
SPRINGS = {"MO": 4.0, "OO": 3.0, "MM": 2.0}  # eV/angstrom^2
# hbar*sqrt(eV/angstrom^2/u) in meV
TO_MEV = 1e3 * sc.hbar * np.sqrt(sc.e / 1e-20 / sc.atomic_mass) / sc.e

cell = A_LAT / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * np.pi * np.linalg.inv(cell).T
basis = A_LAT * np.array([[0, 0, 0], [.25] * 3, [-.25] * 3])


def find_bonds():
    """Directed bonds (atom i, atom j, cell shift, vector, kind)."""
    found = []
    for i, j in itertools.product(range(3), repeat=2):
        for n in itertools.product(range(-3, 4), repeat=3):
            vec = np.array(n) @ cell + basis[j] - basis[i]
            dist = np.linalg.norm(vec) / A_LAT
            metals = (i == 0) + (j == 0)
            kind, length = {1: ("MO", np.sqrt(3) / 4), 0: ("OO", 0.5),
                            2: ("MM", np.sqrt(0.5))}[metals]
            if abs(dist - length) < 1e-6:
                found.append((i, j, n, vec, kind))
    return found


BONDS = find_bonds()
count = {k: sum(b[4] == k for b in BONDS) // 2 for k in SPRINGS}
assert count == {"MO": 8, "OO": 6, "MM": 6}


def force_matrix(q, springs=SPRINGS):
    c = np.zeros((9, 9), complex)
    for i, j, _, vec, kind in BONDS:
        e = vec / np.linalg.norm(vec)
        block = springs[kind] * np.outer(e, e)
        c[3*i:3*i+3, 3*i:3*i+3] += block
        c[3*i:3*i+3, 3*j:3*j+3] -= block * np.exp(1j * q @ vec)
    return c


def omega_squared(c, metal_mass):
    s = np.sqrt(np.repeat([metal_mass, M_O, M_O], 3))
    return np.linalg.eigvalsh(c / np.outer(s, s))


def energies(c, metal_mass):
    w2 = omega_squared(c, metal_mass)
    assert w2.min() > 0
    return TO_MEV * np.sqrt(w2)


def product_ratio(c_zr, c_hf):
    return np.prod(energies(c_zr, M_ZR) / energies(c_hf, M_HF))


# --- Fourier matrix against the energy of a periodic 24-atom crystal ---
cells = list(itertools.product(range(2), repeat=3))
left, right, vectors, stiff = [], [], [], []
for m in cells:
    for i, j, n, vec, kind in BONDS:
        target = tuple((np.array(m) + n) % 2)
        left.append(3 * cells.index(m) + i)
        right.append(3 * cells.index(target) + j)
        vectors.append(vec)
        stiff.append(SPRINGS[kind])
vectors, stiff = np.array(vectors), np.array(stiff)
rest = np.sqrt((vectors**2).sum(1))


def crystal_energy(flat):
    u = flat.reshape(-1, 3)
    d = vectors + u[right] - u[left]
    stretch = np.sqrt((d * d).sum(1)) - rest
    return 0.25 * stiff @ stretch**2       # each bond is listed twice


h, size = 1e-3, 72
hess = np.zeros((size, size))
for p in range(size):
    for r in range(p, size):
        total = 0.0
        for sp, sr in ((1, 1), (1, -1), (-1, 1), (-1, -1)):
            u = np.zeros(size)
            u[p] += sp * h
            u[r] += sr * h
            total += sp * sr * crystal_energy(u)
        hess[p, r] = hess[r, p] = total / (4 * h * h)
s = np.sqrt(np.tile(np.repeat([M_HF, M_O, M_O], 3), 8))
direct = np.linalg.eigvalsh(hess / np.outer(s, s))
fourier = np.sort(np.concatenate(
    [omega_squared(force_matrix(np.array(m) / 2 @ recip), M_HF) for m in cells]))
fd_error = np.abs(direct - fourier).max()
assert fd_error < 1e-4                     # finite-difference truncation

# --- the example wavevector ---
q_red = np.array([0.3, 0.2, 0.1])
c_ex = force_matrix(2 * np.pi / A_LAT * q_red)
assert np.allclose(c_ex, c_ex.conj().T)
e_hf, e_zr = energies(c_ex, M_HF), energies(c_ex, M_ZR)
ratio = np.prod(e_zr) / np.prod(e_hf)
assert abs(ratio / R**1.5 - 1) < 1e-10
det_c = np.linalg.det(c_ex).real
for mass in (M_HF, M_ZR):
    assert np.isclose(np.prod(omega_squared(c_ex, mass)),
                      det_c / (mass**3 * M_O**6), rtol=1e-9)
geo_hf, geo_zr = (np.exp(np.log(e).mean()) for e in (e_hf, e_zr))
assert np.isclose(geo_zr / geo_hf, R**(1 / 6), rtol=1e-10)

# --- random wavevectors: product law and bounds on single modes ---
rng = np.random.default_rng(4)
worst, low, high = 0.0, np.inf, 0.0
N_RANDOM = 200
for _ in range(N_RANDOM):
    c = force_matrix(rng.uniform(-0.5, 0.5, 3) @ recip)
    single = energies(c, M_ZR) / energies(c, M_HF)
    worst = max(worst, abs(np.prod(single) / R**1.5 - 1))
    low, high = min(low, single.min()), max(high, single.max())
assert worst < 1e-8
assert low >= 1 - 1e-10 and high <= np.sqrt(R) + 1e-10

# --- zero wavevector: three zeros, six optical modes ---
c_zero = force_matrix(np.zeros(3)).real
minor = np.linalg.det(c_zero[:6, :6])
assert np.isclose(minor, np.linalg.det(c_zero[3:, 3:]), rtol=1e-9)
optical = {}
for mass in (M_HF, M_ZR):
    w2 = omega_squared(c_zero, mass)
    assert np.abs(w2[:3]).max() < 1e-12
    optical[mass] = np.prod(np.sqrt(w2[3:]))
    assert np.isclose(optical[mass]**2,
                      (mass + 2 * M_O)**3 * minor / (mass**3 * M_O**6), rtol=1e-9)
opt_ratio = optical[M_ZR] / optical[M_HF]
total_ratio = (M_HF + 2 * M_O) / (M_ZR + 2 * M_O)
assert np.isclose(opt_ratio, (R / total_ratio)**1.5, rtol=1e-9)
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
c_small = force_matrix(1e-3 * 2 * np.pi / A_LAT * direction)
ac_ratio = np.prod(energies(c_small, M_ZR)[:3] / energies(c_small, M_HF)[:3])
assert np.isclose(ac_ratio, total_ratio**1.5, rtol=1e-4)

# --- too few bonds: the determinant vanishes ---
c_floppy = force_matrix(2 * np.pi / A_LAT * q_red, {"MO": 4.0, "OO": 0.0, "MM": 0.0})
floppy = np.linalg.eigvalsh(c_floppy)
assert abs(floppy[0]) < 1e-12 and floppy[1] > 1e-6

# --- unstable crystal: signed squared frequencies ---
K_BAD = -2.0
c_bad = force_matrix(2 * np.pi / A_LAT * q_red, {"MO": 4.0, "OO": K_BAD, "MM": 2.0})
bad_hf, bad_zr = omega_squared(c_bad, M_HF), omega_squared(c_bad, M_ZR)
n_neg = int((bad_hf < 0).sum())
assert n_neg >= 1 and n_neg == (bad_zr < 0).sum()
bad_ratio = np.prod(np.sqrt(np.abs(bad_zr))) / np.prod(np.sqrt(np.abs(bad_hf)))
assert np.isclose(bad_ratio, R**1.5, rtol=1e-9)

# --- neglected effect 1: long-wave polar field ---
BORN, EPS_INF = 5.5, 5.0
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10     # eV angstrom
q_polar = np.array([1e-3, 0, 0]) * 2 * np.pi / A_LAT
v = np.kron([BORN, -BORN / 2, -BORN / 2], [1.0, 0, 0])
polar = 4 * np.pi * coulomb / (EPS_INF * A_LAT**3 / 4) * np.outer(v, v)
c_plain = force_matrix(q_polar)
c_polar = c_plain + polar
plain_hf, polar_hf = energies(c_plain, M_HF), energies(c_polar, M_HF)
polar_factor = np.prod(polar_hf / plain_hf)
polar_ratio = product_ratio(c_polar, c_polar)
assert np.isclose(polar_ratio, R**1.5, rtol=1e-7)
assert polar_factor > 1.1

# --- neglected effect 2: unequal force constants ---
SOFT = 0.95
soft_ratio = product_ratio(SOFT * c_ex, c_ex)
assert np.isclose(soft_ratio, R**1.5 * SOFT**4.5, rtol=1e-9)
s_cancel = R**(-1 / 3)
assert np.isclose(product_ratio(s_cancel * c_ex, c_ex), 1, rtol=1e-9)

# --- neglected effect 3: thermal softening of every frequency ---
GRUN, ALPHA, HEATING = 2.0, 1e-5, 300.0
shift = GRUN * 3 * ALPHA * HEATING
c_warm = (1 - shift)**2 * c_ex
warm_factor = np.prod(energies(c_warm, M_HF) / e_hf)
warm_ratio = product_ratio((1 - 1.1 * shift)**2 * c_ex, c_warm)


def row(values, digits=2):
    return " ".join(f"{x:.{digits}f}" for x in values)


print(f"masses Hf, Zr, O: {M_HF} {M_ZR} {M_O} u")
print(f"mass ratio Hf/Zr: {R:.5f}")
print(f"lattice constant: {A_LAT} angstrom")
print(f"springs M-O, O-O, M-M: {row(SPRINGS.values(), 1)} eV/angstrom^2")
print(f"bonds per cell M-O, O-O, M-M: {list(count.values())}")
print(f"hbar*sqrt(1 eV/angstrom^2/u): {TO_MEV:.3f} meV")
print(f"finite-difference check, max error in omega^2: {fd_error:.1e} eV/(angstrom^2 u)")
print(f"example q in units of 2 pi/a: {row(q_red, 1)}")
print(f"det C(q): {det_c:.5e} (eV/angstrom^2)^9")
print("HfO2 phonon energies, meV:", row(e_hf))
print("ZrO2 phonon energies, meV:", row(e_zr))
print("mode ratios Zr/Hf:", row(e_zr / e_hf, 4))
print(f"product HfO2: {np.prod(e_hf):.5e} meV^9")
print(f"product ZrO2: {np.prod(e_zr):.5e} meV^9")
print(f"product ratio from frequencies: {ratio:.5f}")
print(f"(M_Hf/M_Zr)^(3/2): {R**1.5:.5f}")
print(f"geometric means HfO2, ZrO2: {geo_hf:.3f} {geo_zr:.3f} meV")
print(f"ratio of geometric means: {geo_zr / geo_hf:.5f}")
print(f"number of random q: {N_RANDOM}")
print(f"largest relative error of product law: {worst:.1e}")
print(f"smallest, largest single-mode ratio: {low:.4f} {high:.4f}")
print(f"upper bound sqrt(M_Hf/M_Zr): {np.sqrt(R):.4f}")
print(f"q=0 product ratio of six optical modes: {opt_ratio:.5f}")
print(f"q->0 product ratio of three acoustic modes: {ac_ratio:.5f}")
print(f"optical times acoustic ratio: {opt_ratio * ac_ratio:.5f}")
print(f"M-O springs only, two lowest eigenvalues of C: {floppy[0]:.1e} "
      f"{floppy[1]:.3f} eV/angstrom^2")
print(f"unstable case, O-O spring: {K_BAD} eV/angstrom^2")
print(f"unstable case, negative omega^2 in each oxide: {n_neg}")
print(f"unstable case, ratio of products of |omega|: {bad_ratio:.5f}")
print(f"rough Born charge of metal, permittivity: {BORN} e, {EPS_INF}")
print("HfO2 optical near q=0, no polar field, meV:", row(plain_hf[3:]))
print("HfO2 optical near q=0, polar field, meV:", row(polar_hf[3:]))
print(f"polar field multiplies HfO2 product by: {polar_factor:.3f}")
print(f"product ratio with polar field in both: {polar_ratio:.5f}")
print(f"ZrO2 force constants scaled by {SOFT}: product ratio {soft_ratio:.4f}")
print(f"scale of ZrO2 force constants that cancels mass effect: {s_cancel:.4f}")
print(f"rough Grueneisen parameter, expansion, heating: {GRUN}, {ALPHA:.0e} /K, {HEATING:.0f} K")
print(f"thermal drop of each frequency: {100 * shift:.2f} percent")
print(f"heating multiplies HfO2 product by: {warm_factor:.4f}")
print(f"product ratio if ZrO2 softens 10 percent more: {warm_ratio:.4f}")
print("done: every assertion held")
```

It prints:

```
masses Hf, Zr, O: 178.486 91.224 15.999 u
mass ratio Hf/Zr: 1.95657
lattice constant: 5.1 angstrom
springs M-O, O-O, M-M: 4.0 3.0 2.0 eV/angstrom^2
bonds per cell M-O, O-O, M-M: [8, 6, 6]
hbar*sqrt(1 eV/angstrom^2/u): 64.654 meV
finite-difference check, max error in omega^2: 1.4e-07 eV/(angstrom^2 u)
example q in units of 2 pi/a: 0.3 0.2 0.1
det C(q): 2.74733e+08 (eV/angstrom^2)^9
HfO2 phonon energies, meV: 9.49 9.76 16.33 40.58 42.99 46.69 62.38 65.18 66.89
ZrO2 phonon energies, meV: 12.65 12.89 22.11 42.78 44.84 48.42 62.46 65.34 67.08
mode ratios Zr/Hf: 1.3334 1.3209 1.3534 1.0542 1.0432 1.0370 1.0013 1.0026 1.0029
product HfO2: 3.35072e+13 meV^9
product ZrO2: 9.17025e+13 meV^9
product ratio from frequencies: 2.73680
(M_Hf/M_Zr)^(3/2): 2.73680
geometric means HfO2, ZrO2: 31.827 35.594 meV
ratio of geometric means: 1.11836
number of random q: 200
largest relative error of product law: 5.6e-12
smallest, largest single-mode ratio: 1.0000 1.3971
upper bound sqrt(M_Hf/M_Zr): 1.3988
q=0 product ratio of six optical modes: 1.22588
q->0 product ratio of three acoustic modes: 2.23253
optical times acoustic ratio: 2.73680
M-O springs only, two lowest eigenvalues of C: -2.2e-16 0.050 eV/angstrom^2
unstable case, O-O spring: -2.0 eV/angstrom^2
unstable case, negative omega^2 in each oxide: 4
unstable case, ratio of products of |omega|: 2.73680
rough Born charge of metal, permittivity: 5.5 e, 5.0
HfO2 optical near q=0, no polar field, meV: 40.54 40.54 40.54 67.30 67.30 67.30
HfO2 optical near q=0, polar field, meV: 40.54 40.54 67.30 67.30 67.30 82.03
polar field multiplies HfO2 product by: 2.024
product ratio with polar field in both: 2.73680
ZrO2 force constants scaled by 0.95: product ratio 2.1727
scale of ZrO2 force constants that cancels mass effect: 0.7995
rough Grueneisen parameter, expansion, heating: 2.0, 1e-05 /K, 300 K
thermal drop of each frequency: 1.80 percent
heating multiplies HfO2 product by: 0.8492
product ratio if ZrO2 softens 10 percent more: 2.6920
done: every assertion held
```
